**Rotation invariance of MS- and XMS-CASPT2, tested with explicit matrices for H₄/6-31G**

With reference states |α⟩, Fock operator F, model block f_αβ = ⟨α|F|β⟩, first-order block F_Q and couplings V, MS-CASPT2 solves (F_Q − f_αα)T_α = −V_α and XMS-CASPT2 solves F_Q T − T f = −V, and both form H_eff = ⟨α|H|β⟩ + ½(V_α·T_β + T_α·V_β). The program builds all operators in the 336-dimensional singlet space and asserts that, under a rotation R by θ of two references, the XMS matrix becomes RᵀH_eff R for MS-MR and SS-SR contraction and with a real shift, while the MS energies change. It also asserts the rotation laws of f and of the weighted density, the agreement of the diagonalized XMS amplitudes with a direct solve of the coupled equations, the XMS–MS amplitude difference formula, and the agreement, at θ = 30°, of the MS-MR second-order matrices of XMS and of MS with averaged F with exact diagonalization of H₀ + λ(H − H₀) at small λ in the space of the references and the first-order functions. For MS with averaged F and MS-MR contraction, the slope d tr H_eff/dθ = −2[(f₁₁−f₂₂)T₁·T₂ + f₁₂(|T₁|²−|T₂|²)] is asserted against a finite difference at θ = 0, where it equals −0.0986 eV/rad. For planar H₄ the XMS gap stays at 4.3774 eV for θ from 0° to 45°, the standard MS gap moves between 4.27 and 4.46 eV, and unequal weights make XMS angle dependent. The two lowest FCI singlets are 3.61 eV apart, but this is not the reference value for these gaps: the second reference state overlaps mainly with the third FCI singlet (squared overlap 0.77, against 0.20 with the second), which lies 4.87 eV above the first. For the ¹E pair of tetrahedral H₄ the program asserts that XMS with MS-MR keeps the degeneracy, whereas XMS with SS-SR and standard MS split it, by about 1 meV and 3 to 4 meV.

## Numerical verification

```python
# Result under test: MS-CASPT2 is not invariant to rotations R among the reference
# states; XMS-CASPT2 (equal-weight Fock operator F, full model block f_ab=<a|F|b>) is.
# Symbols: E_pq spin-summed excitation operators, H Hamiltonian, D one-body density,
# Q projector on span{(1-P_CAS) E_pq E_rs |a>} for one state (SS-SR) or all (MS-MR),
# FQ=QFQ, V_a=QH|a>, T amplitudes, Heff=<a|H|b>+(V_a.T_b+T_a.V_b)/2.
# MS: (FQ-f_aa)T_a=-V_a.   XMS: FQ T - T f = -V, solved by diagonalizing f.
# Rotation: |1'>=cos|1>+sin|2>, |2'>=-sin|1>+cos|2>.
# Slope (averaged F, MS-MR): d tr Heff(MS)/dtheta = -2[(f11-f22)T1.T2 + f12(|T1|^2-|T2|^2)].
# All operators are explicit matrices in the singlet FCI space of H4/6-31G.
import numpy as np
import scipy.sparse as sp
from scipy.linalg import eigh, polar, block_diag
from scipy.constants import physical_constants
from pyscf import gto, scf, mcscf, fci, ao2mo
from pyscf.fci import cistring

EV = physical_constants['Hartree energy in eV'][0]
NO, NEL = 8, 4
link = cistring.gen_linkstr_index(range(NO), 2)
ns = link.shape[0]
e1 = np.zeros((NO, NO, ns, ns))
for s0 in range(ns):
    for a, i, s1, sg in link[s0]:
        e1[a, i, s1, s0] += sg
Id = sp.identity(ns, format='csr')
Ed = [[(sp.kron(sp.csr_matrix(e1[p, q]), Id) + sp.kron(Id, sp.csr_matrix(e1[p, q]))).tocsr()
       for q in range(NO)] for p in range(NO)]
casimir = sum(Ed[p][q] @ Ed[q][p] for p in range(NO) for q in range(NO)).toarray()
S2 = 0.5*((NO*NEL + 2*NEL - NEL**2/2)*np.eye(ns*ns) - casimir)
w, v = eigh(S2)
assert np.allclose(np.unique(np.round(w, 8) + 0.0), [0, 2, 6])
B = v[:, w < 0.5]
n = B.shape[1]
E = np.zeros((NO, NO, n, n))
for p in range(NO):
    for q in range(p + 1):
        E[p, q] = B.T @ (Ed[p][q] @ B)
        E[q, p] = E[p, q].T
E = E.reshape(NO*NO, n, n)
one_body = lambda m: np.tensordot(m.ravel(), E, 1)
rot = lambda t: np.array([[np.cos(t), -np.sin(t)], [np.sin(t), np.cos(t)]])
eig = np.linalg.eigvalsh

class System:
    def __init__(s, mol, C, nact):
        s.h = C.T @ scf.hf.get_hcore(mol) @ C
        s.g = ao2mo.restore(1, ao2mo.kernel(mol.intor('int2e'), C), NO)
        K = (s.g.reshape(NO*NO, -1) @ E.reshape(NO*NO, -1)).reshape(E.shape)
        H = one_body(s.h - 0.5*np.einsum('pqqs->ps', s.g))
        for k in range(NO*NO):
            H += 0.5*E[k] @ K[k]
        x = np.random.default_rng(1).normal(size=n)   # compare with the pyscf sigma vector
        h2 = fci.direct_spin1.absorb_h1e(s.h, s.g, NO, (2, 2), 0.5)
        sig = fci.direct_spin1.contract_2e(h2, (B @ x).reshape(ns, ns), NO, (2, 2))
        assert np.abs(np.asarray(sig).ravel() - B @ (H @ x)).max() < 1e-9
        s.H = H + mol.energy_nuc()*np.eye(n)
        ok = np.array([(int(b) & 1) == 1 and (int(b) >> (1 + nact)) == 0
                       for b in cistring.make_strings(range(NO), 2)])
        Pc = B.T @ (np.outer(ok, ok).ravel()[:, None]*B)
        wc, vc = eigh(Pc)
        cas = vc[:, wc > 0.5]
        s.ecas, c = eigh(cas.T @ s.H @ cas)
        s.M, s.rest, s.ext = cas @ c[:, :2], cas @ c[:, 2:], np.eye(n) - Pc
    def prepare(s):
        W = []
        for a in range(2):
            X = E @ s.M[:, a]
            Y = (E.reshape(-1, n) @ X.T).reshape(NO*NO, n, -1).transpose(1, 0, 2).reshape(n, -1)
            W.append(s.ext @ Y)
        s.G = [[W[a] @ W[b].T for b in range(2)] for a in range(2)]
    def space(s, cols):
        G = sum(c[a]*c[b]*s.G[a][b] for c in cols for a in range(2) for b in range(2))
        wg, vg = eigh(G)
        return vg[:, wg > 1e-10]
    def dens(s, u, x):
        return ((E @ x) @ u).reshape(NO, NO)
    def fmat(s, D):
        return s.h + np.einsum('pqrs,rs->pq', s.g, D) - 0.5*np.einsum('prsq,rs->pq', s.g, D)
    def fock(s, R, wts):
        S = s.M @ R
        return one_body(s.fmat(sum(wts[a]*s.dens(S[:, a], S[:, a]) for a in range(2))))
    def pt2(s, R, Fs, mr, eta=0.0):
        S = s.M @ R
        Us = [s.space(R.T)]*2 if mr else [s.space([R[:, a]]) for a in range(2)]
        T = np.zeros((n, 2))
        for a in range(2):
            U, x = Us[a], S[:, a]
            A = U.T @ Fs[a] @ U - (x @ Fs[a] @ x - eta)*np.eye(U.shape[1])
            T[:, a] = -U @ np.linalg.solve(A, U.T @ s.H @ x)
        X = S.T @ s.H @ T
        return S.T @ s.H @ S + 0.5*(X + X.T) - eta*T.T @ T, T
    def ms_standard(s, R):
        return s.pt2(R, [s.fock(R, (1, 0)), s.fock(R, (0, 1))], False)
    def ms_averaged(s, R, mr=True):
        return s.pt2(R, [s.fock(R, (.5, .5))]*2, mr)
    def xms(s, R, mr=True, wts=(.5, .5), eta=0.0):
        F = s.fock(R, wts)
        O = eigh((s.M @ R).T @ F @ (s.M @ R))[1]
        He, T = s.pt2(R @ O, [F, F], mr, eta)
        return O @ He @ O.T, T @ O.T

def second_order_exact(Hz, H0, lam):
    # lambda^2 part of the des Cloizeaux effective Hamiltonian of H0+lam*V
    Vz = Hz - H0
    Vz = Vz - 0.5*np.trace(Vz[:2, :2])*np.eye(len(Vz))
    def heff(l):
        ww, vv = eigh(H0 + l*Vz)
        k = np.argsort(-(vv[:2]**2).sum(0))[:2]
        u = polar(vv[:2, k])[0]
        return u @ np.diag(ww[k]) @ u.T
    d = lambda l: (heff(l) + heff(-l) - 2*H0[:2, :2])/(2*l*l)
    return (4*d(lam) - d(2*lam))/3

pair = lambda e: f"{e[0]*EV:.6f} {e[1]*EV:.6f} gap {(e[1]-e[0])*EV:.6f} eV"

# ---------- scalene planar H4 ----------
xy = [(0.0, 0.0), (1.10, 0.0), (1.45, 1.30), (0.0, 1.50)]
mol = gto.M(atom=[('H', (x, y, 0.0)) for x, y in xy], basis='6-31g', verbose=0)
mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-11; mf.kernel()
mc = mcscf.CASSCF(mf, 2, 2); mc.chkfile = None; mc.conv_tol = 1e-10
mc.fcisolver = fci.direct_spin0.FCI(mol)
mc = mc.state_average_([0.5, 0.5]); mc.kernel()
assert mc.converged
A = System(mol, mc.mo_coeff, 2)
assert np.allclose(A.ecas[:2], mc.e_states, atol=1e-7)
I2 = np.eye(2)
F = A.fock(I2, (.5, .5))
if A.M[:, 0] @ F @ A.M[:, 1] < 0:
    A.M[:, 1] *= -1
A.prepare()
f = A.M.T @ F @ A.M
D = [[A.dens(A.M[:, a], A.M[:, b]) for b in range(2)] for a in range(2)]
Dsa = 0.5*(D[0][0] + D[1][1]); C = mc.mo_coeff
fao = mf.get_hcore() + mf.get_veff(mol, C @ Dsa @ C.T)
assert np.abs(C.T @ fao @ C - A.fmat(Dsa)).max() < 1e-9
print("hartree in eV:", f"{EV:.6f}", "| singlet FCI dimension:", n)
print("planar H4 x,y (angstrom):", xy)
print("CASSCF E1 E2:", pair(A.ecas))
print("FCI    E1 E2 (lowest singlets, not matched to CASSCF states):", pair(eig(A.H)))
print(f"f11 {f[0,0]*EV:.6f}  f22 {f[1,1]*EV:.6f}  f12 {f[0,1]*EV:.6f} eV")
ts = 0.5*np.arctan(2*f[0, 1]/(f[0, 0] - f[1, 1]))
assert abs((rot(ts).T @ f @ rot(ts))[0, 1]) < 1e-12
eps = eig(f)
print(f"theta* {np.degrees(ts):.4f} deg; eigenvalues of f {eps[0]*EV:.6f} {eps[1]*EV:.6f} eV")
Hr = rot(ts).T @ np.diag(A.ecas[:2]) @ rot(ts)
print(f"<a|H|b> at theta*: {Hr[0,0]*EV:.6f} {Hr[1,1]*EV:.6f} off {Hr[0,1]*EV:.6f} eV")
U = A.space(I2); FQ = U.T @ F @ U; m = U.shape[1]
print("dim MS-MR", m, "| dim SS-SR", A.space([I2[0]]).shape[1], A.space([I2[1]]).shape[1])
den = eig(FQ)[0] - eps[1]
assert den > 0.05
print(f"smallest XMS denominator {den*EV:.4f} eV")

HX0, TX0 = A.xms(I2); HS0 = A.xms(I2, mr=False)[0]; HL0 = A.xms(I2, eta=0.1)[0]
HXr = rot(ts).T @ HX0 @ rot(ts)
print(f"XMS Heff at theta*: {HXr[0,0]*EV:.6f} {HXr[1,1]*EV:.6f} off {HXr[0,1]*EV:.6f} eV")
rec_std, rec_av, defect = [], [], 0.0
for deg in (0, 15, 30, 45):
    t = np.radians(deg); R = rot(t); S = A.M @ R
    assert np.abs(S.T @ A.H @ A.rest).max() < 1e-10
    Fr = A.fock(R, (.5, .5)); fr = S.T @ Fr @ S
    assert np.abs(Fr - F).max() < 1e-10
    assert abs(fr[0, 0] - (np.cos(t)**2*f[0, 0] + np.sin(t)**2*f[1, 1] + np.sin(2*t)*f[0, 1])) < 1e-10
    assert abs(fr[0, 1] - (np.cos(2*t)*f[0, 1] - 0.5*np.sin(2*t)*(f[0, 0] - f[1, 1]))) < 1e-10
    Ur = A.space(R.T)
    assert np.abs(Ur @ Ur.T - U @ U.T).max() < 1e-6
    HX, TX = A.xms(R); HS = A.xms(R, mr=False)[0]; HL = A.xms(R, eta=0.1)[0]
    for Hn, H0_ in ((HX, HX0), (HS, HS0), (HL, HL0)):
        dv = np.abs(Hn - R.T @ H0_ @ R).max(); defect = max(defect, dv)
        assert dv < 1e-8
    V = U.T @ A.H @ S          # coupled equations solved without diagonalizing f
    big = np.kron(I2, FQ) - np.kron(fr.T, np.eye(m))
    Tc = np.linalg.solve(big, -V.T.ravel()).reshape(2, m).T
    assert np.abs(U @ Tc - TX).max() < 1e-8
    HA, TA = A.ms_averaged(R); HM = A.ms_standard(R)[0]
    for a in range(2):
        dT = U @ np.linalg.solve(FQ - fr[a, a]*np.eye(m), U.T @ TX[:, 1-a]*fr[1-a, a])
        assert np.abs(TX[:, a] - TA[:, a] - dT).max() < 1e-8
    if deg == 30:
        Z = np.hstack([S, U]); Hz = Z.T @ A.H @ Z
        for blk, Hn in ((fr, HX), (np.diag(np.diag(fr)), HA)):
            ex = second_order_exact(Hz, block_diag(blk, FQ), 2e-3)
            assert np.abs(ex - (Hn - Hz[:2, :2])).max() < 1e-6
    rec_std.append(eig(HM)); rec_av.append(eig(HA))
    print(f"theta {deg} deg: f11 {fr[0,0]*EV:.5f} f22 {fr[1,1]*EV:.5f} f12 {fr[0,1]*EV:.5f} eV")
    print("  MS state F, SS-SR:", pair(eig(HM)))
    print("  MS avg F, MS-MR  :", pair(eig(HA)))
    print("  XMS MS-MR        :", pair(eig(HX)))
    print("  XMS SS-SR        :", pair(eig(HS)))
sp_std, sp_av = np.ptp(rec_std, axis=0), np.ptp(rec_av, axis=0)
assert sp_std.max() > 1e-5 and sp_av.max() > 1e-5
print(f"spread over theta, MS standard: {sp_std[0]*EV:.6f} {sp_std[1]*EV:.6f} eV")
print(f"spread over theta, MS avg F   : {sp_av[0]*EV:.6f} {sp_av[1]*EV:.6f} eV")
print(f"largest XMS covariance defect {defect*EV:.1e} eV")
ex_ = eig(HX0)
print(f"XMS MS-MR E1 E2: {ex_[0]:.8f} {ex_[1]:.8f} hartree")
print(f"XMS with real shift {0.1*EV:.4f} eV:", pair(eig(HL0)))

TA = A.ms_averaged(I2)[1]; N = TA.T @ TA; hh = 1e-4
slope = -2*((f[0, 0] - f[1, 1])*N[0, 1] + f[0, 1]*(N[0, 0] - N[1, 1]))
fd = (np.trace(A.ms_averaged(rot(hh))[0]) - np.trace(A.ms_averaged(rot(-hh))[0]))/(2*hh)
assert abs(slope - fd) < 1e-7 and abs(slope) > 1e-6
print(f"|T1|^2 {N[0,0]:.6f} |T2|^2 {N[1,1]:.6f} T1.T2 {N[0,1]:.6f} (dimensionless)")
print(f"trace slope: formula {slope*EV:.6f}, finite difference {fd*EV:.6f} eV/rad")

wt = (0.7, 0.3); t = np.radians(30); S = A.M @ rot(t)
dD = sum(wt[a]*(A.dens(S[:, a], S[:, a]) - D[a][a]) for a in range(2))
pred = 0.5*(wt[0]-wt[1])*((np.cos(2*t)-1)*(D[0][0]-D[1][1]) + np.sin(2*t)*(D[0][1]+D[1][0]))
assert np.abs(dD - pred).max() < 1e-10
ea, eb = eig(A.xms(I2, wts=wt)[0]), eig(A.xms(rot(t), wts=wt)[0])
assert np.abs(ea - eb).max() > 1e-6
print("XMS weights 0.7/0.3, theta  0:", pair(ea))
print("XMS weights 0.7/0.3, theta 30:", pair(eb))

# ---------- tetrahedral H4, 1E pair ----------
edge = 1.5; c0 = edge/(2*np.sqrt(2))
atoms = [('H', tuple(c0*np.array(x))) for x in ((1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1))]
ion = gto.M(atom=atoms, basis='6-31g', charge=2, verbose=0)
mi = scf.RHF(ion); mi.chkfile = None; mi.conv_tol = 1e-12; mi.kernel()
assert np.ptp(mi.mo_energy[1:4]) < 1e-8
Td = System(ion, mi.mo_coeff, 3)
assert Td.ecas[1] - Td.ecas[0] < 1e-8 and Td.ecas[2] - Td.ecas[1] > 1e-3
zz = one_body(mi.mo_coeff.T @ ion.intor('int1e_rr')[8] @ mi.mo_coeff)
wz, oz = eigh(Td.M.T @ zz @ Td.M)      # theta=0 basis: eigenstates of sum z^2
assert wz[1] - wz[0] > 1e-3
Td.M = Td.M @ oz; Td.prepare()
ft = Td.M.T @ Td.fock(I2, (.5, .5)) @ Td.M
assert np.abs(ft - ft[0, 0]*I2).max() < 1e-8
print(f"tetrahedral H4 edge {edge} angstrom; f = {ft[0,0]*EV:.6f} eV times unit matrix")
print("Td CASCI 1E:", pair(Td.ecas))
print("Td FCI     :", pair(eig(Td.H)))
g_std, g_sr = [], []
for deg in (0, 15):
    R = rot(np.radians(deg))
    ex, em, ea = eig(Td.xms(R)[0]), eig(Td.ms_standard(R)[0]), eig(Td.ms_averaged(R)[0])
    es = eig(Td.ms_averaged(R, mr=False)[0])   # any basis diagonalizes f: this is XMS SS-SR
    assert ex[1] - ex[0] < 1e-8 and np.abs(ea - ex).max() < 1e-8
    g_std.append(em[1] - em[0]); g_sr.append(es[1] - es[0])
    print(f"Td theta {deg} XMS MS-MR: {ex[0]*EV:.6f} eV, splitting {(ex[1]-ex[0])*EV:.1e} eV")
    print(f"Td theta {deg} XMS SS-SR: {es[0]*EV:.6f} eV, splitting {(es[1]-es[0])*EV:.4e} eV")
    print(f"Td theta {deg} MS standard: {em[0]*EV:.6f} eV, splitting {(em[1]-em[0])*EV:.4e} eV")
assert max(g_std) > 1e-7 and max(g_sr) > 1e-8
print("verified")
```

It prints:

```
hartree in eV: 27.211386 | singlet FCI dimension: 336
planar H4 x,y (angstrom): [(0.0, 0.0), (1.1, 0.0), (1.45, 1.3), (0.0, 1.5)]
CASSCF E1 E2: -54.509245 -51.307371 gap 3.201874 eV
FCI    E1 E2 (lowest singlets, not matched to CASSCF states): -56.900276 -53.291452 gap 3.608824 eV
f11 -45.646294  f22 -43.782241  f12 1.199541 eV
theta* -26.0766 deg; eigenvalues of f -46.233336 -43.195198 eV
<a|H|b> at theta*: -53.890565 -51.926052 off -1.264188 eV
dim MS-MR 138 | dim SS-SR 123 123
smallest XMS denominator 8.8164 eV
XMS Heff at theta*: -55.560485 -53.063698 off -1.797756 eV
theta 0 deg: f11 -45.64629 f22 -43.78224 f12 1.19954 eV
  MS state F, SS-SR: -56.370744 -52.099955 gap 4.270788 eV
  MS avg F, MS-MR  : -56.490758 -52.120918 gap 4.369840 eV
  XMS MS-MR        : -56.500792 -52.123390 gap 4.377403 eV
  XMS SS-SR        : -56.500774 -52.123403 gap 4.377371 eV
theta 15 deg: f11 -44.92166 f22 -44.50688 f12 1.50485 eV
  MS state F, SS-SR: -56.462929 -52.081319 gap 4.381610 eV
  MS avg F, MS-MR  : -56.543515 -52.104050 gap 4.439465 eV
  XMS MS-MR        : -56.500792 -52.123390 gap 4.377403 eV
  XMS SS-SR        : -56.500774 -52.123403 gap 4.377371 eV
theta 30 deg: f11 -44.14145 f22 -45.28709 f12 1.40693 eV
  MS state F, SS-SR: -56.535543 -52.073695 gap 4.461848 eV
  MS avg F, MS-MR  : -56.581448 -52.095257 gap 4.486191 eV
  XMS MS-MR        : -56.500792 -52.123390 gap 4.377403 eV
  XMS SS-SR        : -56.500774 -52.123403 gap 4.377371 eV
theta 45 deg: f11 -43.51473 f22 -45.91381 f12 0.93203 eV
  MS state F, SS-SR: -56.515257 -52.084015 gap 4.431243 eV
  MS avg F, MS-MR  : -56.567242 -52.102797 gap 4.464445 eV
  XMS MS-MR        : -56.500792 -52.123390 gap 4.377403 eV
  XMS SS-SR        : -56.500774 -52.123403 gap 4.377371 eV
spread over theta, MS standard: 0.164800 0.026260 eV
spread over theta, MS avg F   : 0.090690 0.025661 eV
largest XMS covariance defect 3.6e-14 eV
XMS MS-MR E1 E2: -2.07636582 -1.91549924 hartree
XMS with real shift 2.7211 eV: -56.483599 -52.117476 gap 4.366123 eV
|T1|^2 0.068471 |T2|^2 0.023071 T1.T2 0.002756 (dimensionless)
trace slope: formula -0.098646, finite difference -0.098646 eV/rad
XMS weights 0.7/0.3, theta  0: -56.450548 -52.134244 gap 4.316305 eV
XMS weights 0.7/0.3, theta 30: -56.496713 -52.132186 gap 4.364526 eV
tetrahedral H4 edge 1.5 angstrom; f = -34.837530 eV times unit matrix
Td CASCI 1E: -50.914148 -50.914148 gap 0.000000 eV
Td FCI     : -53.966990 -53.966990 gap 0.000000 eV
Td theta 0 XMS MS-MR: -53.880221 eV, splitting 1.2e-14 eV
Td theta 0 XMS SS-SR: -53.879211 eV, splitting 7.0261e-04 eV
Td theta 0 MS standard: -53.525492 eV, splitting 3.1685e-03 eV
Td theta 15 XMS MS-MR: -53.880221 eV, splitting 0.0e+00 eV
Td theta 15 XMS SS-SR: -53.879400 eV, splitting 1.0849e-03 eV
Td theta 15 MS standard: -53.525735 eV, splitting 3.6152e-03 eV
verified
```
